# Why the adiabatic local-density kernel binds no excitons in bulk silicon: test program

```python
"""
Result under test: the adiabatic local-density (ALDA) kernel has a finite
long-wavelength limit, so its head and wings drop out of the optical dielectric
function of a bulk semiconductor.  Its body is a short-range attraction, which
binds a spin-singlet exciton of zero momentum only if its strength Lambda
reaches 1.  A kernel head
-4 pi e^2 beta / q^2 survives, and gives a pole where eps(w) - 1 = 1/beta.

Symbols (Hartree atomic units inside the program):
  S      minus the independent-particle response, matrix in G, G'
         (index 0 is divided by q in the limit q -> 0)
  f      ALDA kernel matrix;  vbar  Coulomb interaction without G = 0
  Lambda largest eigenvalue of -(1 + S vbar)^-1 S f  in the body
  E, R   transition energies and transition densities
System: silicon, local empirical pseudopotential, plane waves.
"""
from itertools import product
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize
from pyscf.dft import libxc

HA = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9      # nm
PI4 = 4 * np.pi
KUNIT = HA * BOHR**3                                      # eV nm^3

# ---------------------------------------------------------------- crystal
a_nm = 0.543
a = a_nm / BOHR
unit = 2 * np.pi / a
volume = a**3 / 4
B = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])        # units of 2 pi/a
A = a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
form_ry = {3: -0.21, 8: 0.04, 11: 0.08}                   # Rydberg

miller = np.array(list(product(range(-5, 6), repeat=3)))
length2 = ((miller @ B)**2).sum(1)
order = np.argsort(length2, kind="stable")
miller = miller[order][length2[order] <= 20]
G = miller @ B
nbasis = len(G)
lookup = {tuple(g): i for i, g in enumerate(G)}

diff = G[:, None] - G[None, :]
diff2 = (diff**2).sum(-1)
potential = np.zeros((nbasis, nbasis))
for shell, value in form_ry.items():
    phase = np.cos(np.pi / 4 * diff.sum(-1))
    potential += np.where(diff2 == shell, value / 2 * phase, 0.0)


def bands(k):
    """Energies and real plane-wave coefficients; k in units of 2 pi/a."""
    h = np.repeat(potential[None], len(k), axis=0)
    i = np.arange(nbasis)
    h[:, i, i] += 0.5 * unit**2 * ((k[:, None] + G)**2).sum(-1)
    return np.linalg.eigh(h)


def mesh(n):
    """Shifted uniform mesh, folded to short k, exactly inversion symmetric."""
    x = (2 * np.arange(n) + 1 - n) / (2 * n)
    half = np.array(list(product(x[n // 2:], x, x))) @ B
    images = half[:, None] - G[None, :15]
    best = (images**2).sum(-1).argmin(1)
    half = images[np.arange(len(half)), best]
    return np.concatenate([half, -half])


def transitions(k, ng, s=0.0):
    """E and R for q = s (2 pi/a) along x; s = 0 gives the limit q -> 0."""
    e, c = bands(k)
    e2, c2 = (e, c) if s == 0 else bands(k + np.array([s, 0, 0]))
    val = c[:, :, :4].transpose(0, 2, 1)
    con = c2[:, :, 4:]
    energy = e2[:, None, 4:] - e[:, :4, None]
    padded = np.concatenate([val, np.zeros((len(k), 4, 1))], axis=2)
    R = np.empty((ng,) + energy.shape)
    for j in range(ng):
        idx = [lookup.get(tuple(g), nbasis) for g in G - G[j]]
        R[j] = padded[:, :, idx] @ con
    if s == 0:
        kx = unit * (k[:, None, :1] + G[None, :, 0][:, :, None])
        R[0] = (val * kx.transpose(0, 2, 1)) @ con / energy
    return energy, R


def response(E, R, nk, w):
    weight = 4 * E / ((E**2 - w**2) * nk * volume)
    return (R * weight) @ R.T


def coulomb(ng):
    return np.diag(PI4 / (unit**2 * (G[1:ng]**2).sum(1)))


def eps_limit(S, F):
    """Macroscopic dielectric function from the body kernel F alone."""
    body = np.eye(len(F)) + S[1:, 1:] @ F
    return 1 + PI4 * (S[0, 0] - S[0, 1:] @ F @ np.linalg.solve(body, S[1:, 0]))


def attraction(S, f):
    """Lambda: the body has a pole at the frequency of S where this equals 1."""
    ng = len(S)
    SB = S[1:, 1:]
    rpa = np.linalg.solve(np.eye(ng - 1) + SB @ coulomb(ng), SB)
    return np.linalg.eigvals(-rpa @ f[1:ng, 1:ng]).real.max()


# ------------------------------------------------ density and ALDA kernel
N = 24
k4 = mesh(4)
_, c4 = bands(k4)
density = np.zeros((N, N, N))
for coeff in c4[:, :, :4].transpose(0, 2, 1).reshape(-1, nbasis):
    box = np.zeros((N, N, N))
    box[tuple((miller % N).T)] = coeff
    density += 2 / (len(k4) * volume) * np.abs(np.fft.ifftn(box) * N**3)**2


def xc(n):
    out = libxc.eval_xc("LDA_X,LDA_C_PW", np.ravel(n), spin=0, deriv=2)
    return np.ravel(out[1][0]), np.ravel(out[2][0])


f_real = xc(density)[1].reshape(N, N, N)


def kernel_matrix(values, ng):
    fourier = np.fft.fftn(values).real / N**3
    d = (miller[:ng, None] - miller[None, :ng]) % N
    return fourier[d[..., 0], d[..., 1], d[..., 2]]


NG = 51
f = kernel_matrix(f_real, NG)

# Head from its definition: change of v_xc under a long density wave.
heads = []
for cells in (3, 12):
    x = np.arange(N * cells) / (N * cells)
    wave = np.cos(2 * np.pi * x)[:, None, None] * np.ones((1, N, N))
    big = np.tile(density, (cells, 1, 1))
    step = 1e-3 * density.min()
    dv = (xc(big + step * wave)[0] - xc(big - step * wave)[0]) / (2 * step)
    q = np.sqrt(3) * unit / cells
    heads.append((q, np.mean(2 * wave.ravel() * dv)))
    assert abs(heads[-1][1] / f[0, 0] - 1) < 1e-4

# --------------------------- small finite q against the limiting formulas
ng = 27
w_test = 2.0 / HA
beta_test = 0.02
E4, R4 = transitions(k4, ng)
S4 = response(E4.ravel(), R4.reshape(ng, -1), len(k4), w_test)
F4 = coulomb(ng) + f[1:ng, 1:ng]
limit_alda = eps_limit(S4, F4)
limit_lrc = 1 + (limit_alda - 1) / (1 - beta_test * (limit_alda - 1))


def eps_finite(S, s, beta=0.0, keep=True):
    q = s * unit
    K = f[:ng, :ng].copy()
    if not keep:
        K[0, :] = 0
        K[:, 0] = 0
    qG = unit * (G[1:ng] + np.array([s, 0, 0]))
    K[1:, 1:] += np.diag(PI4 / (qG**2).sum(1))
    K[0, 0] -= PI4 * beta / q**2
    T = np.linalg.solve(np.eye(ng) + S @ K, S)
    return 1 + PI4 * T[0, 0] / q**2


s_values = (0.005, 0.01)
full, lrc, head_effect = [], [], []
for s in s_values:
    Eq, Rq = transitions(k4, ng, s)
    Sq = response(Eq.ravel(), Rq.reshape(ng, -1), len(k4), w_test)
    full.append(eps_finite(Sq, s))
    lrc.append(eps_finite(Sq, s, beta_test))
    head_effect.append(full[-1] - eps_finite(Sq, s, keep=False))
extrap_alda = (4 * full[0] - full[1]) / 3      # removes the q^2 correction
extrap_lrc = (4 * lrc[0] - lrc[1]) / 3
assert abs(extrap_alda / limit_alda - 1) < 1e-4
assert abs(extrap_lrc / limit_lrc - 1) < 1e-4
power = np.log2(head_effect[1] / head_effect[0])
assert abs(power - 2) < 0.05

# --------------- pole conditions against dense diagonalization (few bands)
Es = E4[..., :4].ravel()
Rs = R4[..., :4].reshape(ng, -1)
w_pole = Es.min() - 0.3 / HA
Ss = response(Es, Rs, len(k4), w_pole)


def lowest_pole(K):
    X = Rs * np.sqrt(Es)
    M = np.diag(Es**2) + 4 / (len(k4) * volume) * X.T @ K @ X
    return np.sqrt(np.linalg.eigvalsh(M)[0])


K = np.zeros((ng, ng))
K[1:, 1:] = F4
K[0, 0] = -PI4 / (eps_limit(Ss, F4) - 1)
pole_head = lowest_pole(K)
K[0, 0] = 0
K[1:, 1:] = coulomb(ng) + f[1:ng, 1:ng] / attraction(Ss, f)
pole_body = lowest_pole(K)
assert abs(pole_head - w_pole) < 1e-7
assert abs(pole_body - w_pole) < 1e-7

# ------------------------------------------ range of the attraction, in 3D
h = 0.02
r = h * np.arange(1, 5001)


def ground(v):
    return eigh_tridiagonal(2 / h**2 + v, -np.ones(len(r) - 1) / h**2,
                            eigvals_only=True, select="i",
                            select_range=(0, 0))[0]


coulomb_ground = ground(-2 / r)                # expected -1 in Rydberg units
well = np.where(r < 1, -np.pi**2 / 4, 0.0)
well_below, well_above = ground(0.9 * well), ground(1.1 * well)
assert abs(coulomb_ground + 1) < 1e-3
assert well_below > 0 > well_above
for depth in (0.01, 0.3):
    deficit = quad(lambda k: depth / (k * k + depth) / (2 * np.pi**2),
                   0, np.inf)[0]
    assert abs(deficit / (np.sqrt(depth) / PI4) - 1) < 1e-6

# ------------------------------------------------------- silicon, main run
k8 = mesh(8)
E8, R8 = transitions(k8, NG)
per_k = E8.reshape(len(k8), -1).min(1)


def direct_gap(k):
    e = bands(np.asarray(k)[None])[0][0]
    return e[4] - e[3]


t = np.linspace(0, 1, 31)[:, None]
line = np.concatenate([t * np.array([0.5, 0.5, 0.5]), t * np.array([1., 0, 0])])
e_line = bands(line)[0]
gap_line = e_line[:, 4] - e_line[:, 3]
starts = [line[gap_line.argmin()], k8[per_k.argmin()]]
found = [minimize(direct_gap, k0, method="Nelder-Mead",
                  options={"maxiter": 120}) for k0 in starts]
best = min(found, key=lambda z: z.fun)
gap = min(best.fun, gap_line.min(), per_k.min())
k_gap = best.x

E8, R8 = E8.ravel(), R8.reshape(NG, -1)
near, far = 0.05 / HA, 0.20 / HA               # depths below the edge
S0 = response(E8, R8, len(k8), 0.0)
S_near = response(E8, R8, len(k8), gap - near)
S_far = response(E8, R8, len(k8), gap - far)
vbar = coulomb(NG)
F = vbar + f[1:, 1:]
eps_bare = 1 + PI4 * S0[0, 0]
eps_rpa = eps_limit(S0, vbar)
eps_alda = eps_limit(S0, F)
eps_near = eps_limit(S_near, F)
lam0, lam_near, lam_far = (attraction(S, f) for S in (S0, S_near, S_far))
lam_edge = 2 * lam_near - lam_far              # if linear in sqrt(depth)
assert lam0 < lam_far < lam_near < 1 and lam_edge < 1

beta_pole = 1 / (eps_near - 1)
beta_unstable = 1 / (eps_alda - 1)
beta_boot = 1 / (eps_rpa * (eps_bare - 1))
assert beta_boot < beta_pole < beta_unstable
eps_boot = 1 + (eps_alda - 1) / (1 - beta_boot * (eps_alda - 1))

# ------------------------------------------------ size of neglected effects
lam_fewer = attraction(S_near[:27, :27], f)
S_shift = response(E8 + 0.1 / HA, R8, len(k8), gap + 0.1 / HA - near)
lam_shift = attraction(S_shift, f)
del R8
k6 = mesh(6)
E6, R6 = transitions(k6, NG)
E6, R6 = E6.ravel(), R6.reshape(NG, -1)
lam6 = [attraction(response(E6, R6, len(k6), gap - d), f) for d in (near, far)]
lam6_edge = 2 * lam6[0] - lam6[1]
assert lam6_edge < 1

frac = np.stack(np.meshgrid(*[np.arange(N) / N] * 3, indexing="ij"), -1)
distance = np.full((N, N, N), np.inf)
for cell in product((-1, 0, 1), repeat=3):
    for sign in (1, -1):
        delta = (frac - np.array(cell) - sign / 8) @ A
        distance = np.minimum(distance, np.sqrt((delta**2).sum(-1)))
f_core = kernel_matrix(np.where(distance < 1.0, 0.0, f_real), NG)
lam_core = attraction(S_near, f_core)
assert lam_core <= lam_near + 1e-10

q_light = gap * sc.fine_structure
light_effect = abs(f[0, 0]) * q_light**2 * (eps_alda - 1) / PI4
mu = 0.1
binding = 0.5 * HA * mu / eps_alda**2 * 1e3
radius = eps_alda / mu * BOHR
kT = sc.k * 300 / sc.e * 1e3

# ------------------------------------------------------------------ output
print(f"lattice constant                        {a_nm:.3f} nm")
print("form factors at G^2 = 3, 8, 11          "
      + ", ".join(f"{v:.2f}" for v in form_ry.values()) + " Ry")
print(f"plane waves; local-field vectors        {nbasis}; {NG}")
print(f"k points, main and check mesh           {len(k8)}, {len(k6)}")
print(f"valence density, min and max            {density.min()/BOHR**3:.1f}, "
      f"{density.max()/BOHR**3:.1f} nm^-3")
print(f"ALDA head (cell average)                {f[0,0]*KUNIT:.5f} eV nm^3")
for q, head in heads:
    print(f"q = {q/BOHR:.3f} nm^-1: ALDA head, Coulomb  {head*KUNIT:.5f}, "
          f"{PI4/q**2*KUNIT:.4f} eV nm^3")
print("-- finite-q test, 64 k points, photon energy 2 eV")
print(f"eps ALDA: limit formula, q -> 0 data    {limit_alda:.5f}, {extrap_alda:.5f}")
print(f"eps with beta = {beta_test}: formula, data    {limit_lrc:.5f}, {extrap_lrc:.5f}")
for s, change, value, base in zip(s_values, head_effect, lrc, full):
    print(f"q = {s*unit/BOHR:.4f} nm^-1: eps change by ALDA head+wings "
          f"{change:.3e}, by beta/q^2 {value-base:.4f}")
print(f"power of q in the ALDA head+wing effect {power:.4f}")
print("-- pole test, 4 conduction bands, 64 k points")
print(f"pole: predicted, dense head, dense body {w_pole*HA:.5f}, "
      f"{pole_head*HA:.5f}, {pole_body*HA:.5f} eV")
print("-- range test in three dimensions")
print(f"Coulomb ground state / effective Rydberg {coulomb_ground:.5f}")
print(f"well at 0.9 and 1.1 of threshold depth  {well_below:.5f}, "
      f"{well_above:.5f} hbar^2/(2 mu R^2)")
print("-- silicon")
print(f"smallest direct gap                     {gap*HA:.3f} eV")
print("found near k (2 pi/a)                   "
      + ", ".join(f"{x:.3f}" for x in k_gap))
print(f"static eps, no local fields             {eps_bare:.3f}")
print(f"static eps, RPA with local fields       {eps_rpa:.3f}")
print(f"static eps, ALDA                        {eps_alda:.3f}")
print(f"eps ALDA 0.05 eV below the gap          {eps_near:.3f}")
print(f"Lambda at zero frequency                {lam0:.4f}")
print(f"Lambda 0.20 and 0.05 eV below the gap   {lam_far:.4f}, {lam_near:.4f}")
print(f"Lambda extrapolated to the gap          {lam_edge:.4f}")
print(f"factor on f needed to bind at the gap   {1/lam_edge:.2f}")
print(f"beta for a pole 0.05 eV below the gap   {beta_pole:.4f}")
print(f"beta at the static instability          {beta_unstable:.4f}")
print(f"beta, first-pass bootstrap head         {beta_boot:.5f}")
print(f"static eps, ALDA body + bootstrap head  {eps_boot:.3f}")
print(f"vacuum light wavevector at gap energy   {q_light/BOHR:.5f} nm^-1")
print(f"relative ALDA head effect at that q     {light_effect:.2e}")
print("-- size of neglected or approximated effects")
print(f"Lambda at the gap, check mesh           {lam6_edge:.4f}")
print(f"Lambda (0.05 eV), 27 local-field vectors {lam_fewer:.4f}")
print(f"Lambda (0.05 eV), gaps raised 0.1 eV    {lam_shift:.4f}")
print(f"Lambda (0.05 eV), no f within {BOHR:.3f} nm of nuclei {lam_core:.4f}")
print(f"assumed isotropic reduced mass          {mu:.1f} m")
print(f"Coulomb exciton binding and radius      {binding:.1f} meV, {radius:.1f} nm")
print(f"thermal energy at 300 K                 {kT:.1f} meV")
print("every check passed")
```

Output:

```
lattice constant                        0.543 nm
form factors at G^2 = 3, 8, 11          -0.21, 0.04, 0.08 Ry
plane waves; local-field vectors        113; 51
k points, main and check mesh           512, 216
valence density, min and max            25.0, 672.0 nm^-3
ALDA head (cell average)                -0.02111 eV nm^3
q = 6.681 nm^-1: ALDA head, Coulomb  -0.02111, 0.4054 eV nm^3
q = 1.670 nm^-1: ALDA head, Coulomb  -0.02111, 6.4870 eV nm^3
-- finite-q test, 64 k points, photon energy 2 eV
eps ALDA: limit formula, q -> 0 data    15.25461, 15.25459
eps with beta = 0.02: formula, data    20.93909, 20.93904
q = 0.0579 nm^-1: eps change by ALDA head+wings 4.205e-04, by beta/q^2 5.6793
q = 0.1157 nm^-1: eps change by ALDA head+wings 1.679e-03, by beta/q^2 5.6638
power of q in the ALDA head+wing effect 1.9974
-- pole test, 4 conduction bands, 64 k points
pole: predicted, dense head, dense body 2.84932, 2.84932, 2.84932 eV
-- range test in three dimensions
Coulomb ground state / effective Rydberg -0.99990
well at 0.9 and 1.1 of threshold depth  0.00088, -0.00899 hbar^2/(2 mu R^2)
-- silicon
smallest direct gap                     3.123 eV
found near k (2 pi/a)                   0.509, 0.508, 0.508
static eps, no local fields             11.469
static eps, RPA with local fields       10.325
static eps, ALDA                        11.007
eps ALDA 0.05 eV below the gap          28.697
Lambda at zero frequency                0.2280
Lambda 0.20 and 0.05 eV below the gap   0.2629, 0.2796
Lambda extrapolated to the gap          0.2963
factor on f needed to bind at the gap   3.37
beta for a pole 0.05 eV below the gap   0.0361
beta at the static instability          0.0999
beta, first-pass bootstrap head         0.00925
static eps, ALDA body + bootstrap head  12.027
vacuum light wavevector at gap energy   0.01583 nm^-1
relative ALDA head effect at that q     2.92e-06
-- size of neglected or approximated effects
Lambda at the gap, check mesh           0.3261
Lambda (0.05 eV), 27 local-field vectors 0.3054
Lambda (0.05 eV), gaps raised 0.1 eV    0.2790
Lambda (0.05 eV), no f within 0.053 nm of nuclei 0.2770
assumed isotropic reduced mass          0.1 m
Coulomb exciton binding and radius      11.2 meV, 5.8 nm
thermal energy at 300 K                 25.9 meV
every check passed
```
